**Gap from a metal level coupled to one graphene sublattice**

A metal level at detuning \(\Delta\) from the Dirac energy, coupled by \(t\) to sublattice A, splits the Dirac point by \(t^2/|\Delta|\) in second order and by \([\sqrt{\Delta^2+4t^2}-|\Delta|]/2\) in the three-level model. The program asserts the sign of the shift, its leading correction and the two-band dispersion against numerical diagonalization. A real-space lattice with atop metal atoms reproduces the three-level gap, while hollow-site atoms leave four states at zero energy. Minimization over momentum confirms that, in the three-level model with the example's values, equal coupling to both sublattices leaves the bands touching. Further assertions cover the Dirac velocity, a dispersing metal band, two metal levels with a direct potential, orbital overlap, and decay into an explicit bath of bulk levels. For \(\Delta=2.0\) eV and \(t=0.6\) eV the output gives 0.180 eV in second order and 0.166 eV in the three-level model. It also shows how trial values of the neglected effects change or broaden this gap.

## Program and output

```python
"""
Result under test: a metal level at detuning Delta from the Dirac energy,
coupled by t to graphene sublattice A only, splits the Dirac point by
    gap = t^2/|Delta|                        (second order, |t| << |Delta|)
    gap = (sqrt(Delta^2+4t^2)-|Delta|)/2     (exact three-level model)
Symbols: gamma = carbon-carbon hopping, a = lattice constant,
q = hbar*v*|k-K| (an energy), Gamma = full width of the metal level from
decay into the bulk, u = direct potential on sublattice A.
Energies in eV, lengths in nm, zero of energy at the free Dirac point.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.linalg import eigh
from scipy.optimize import minimize


def gap_second_order(t, delta):
    return t**2 / abs(delta)


def gap_exact(t, delta):
    return (np.sqrt(delta**2 + 4 * t**2) - abs(delta)) / 2


def three_level(q, t_a, t_b, delta):
    """Basis: A, B, metal; q may be complex."""
    return np.array([[0, q, t_a], [np.conj(q), 0, t_b],
                     [t_a, t_b, delta]], dtype=complex)


def a_like_energy(t, delta, u=0.0):
    """Energy at K of the state with the largest weight on A."""
    energies, vectors = np.linalg.eigh(np.array([[u, t], [t, delta]]))
    return energies[np.argmax(abs(vectors[0]))]


# Illustrative inputs for the A-only model, not values for nickel (111)
delta, t, gamma, a = 2.0, 0.6, 2.7, 0.246
gap2, gap3 = gap_second_order(t, delta), gap_exact(t, delta)

# --- Second-order shift, its sign and its leading correction ---------------
for d in (1.5, -1.5):
    small_t = 0.05
    shift = a_like_energy(small_t, d)
    assert np.sign(shift) == -np.sign(d)
    correction = gap_second_order(small_t, d) - abs(shift)
    assert abs(correction / (small_t**4 / abs(d)**3) - 1) < 0.01

# --- Effective two-band dispersion against the full three-level matrix -----
small_t, s = 0.05, 0.05**2 / 1.0
for q in (0.0, 0.001, 0.003, 0.01):
    full = np.linalg.eigvalsh(three_level(q, small_t, 0, 1.0))[:2]
    root = np.sqrt(s**2 / 4 + q**2)
    model = np.array([-s / 2 - root, -s / 2 + root])
    assert np.max(abs(full - model)) < 1.1 * (s**2 + s * q)

# --- Real-space periodic lattice: atop site and hollow site ----------------
def lattice_levels(n, site, t_near, t_side):
    """n x n cells on a torus, one metal atom per cell."""
    def index(kind, i, j):
        return kind * n * n + (i % n) * n + (j % n)
    h = np.zeros((3 * n * n, 3 * n * n))

    def link(p, r, value):
        h[p, r] += value
        h[r, p] += value
    for i in range(n):
        for j in range(n):
            metal = index(2, i, j)
            h[metal, metal] = delta
            b_near_a = [(i, j), (i - 1, j), (i, j - 1)]
            for cell in b_near_a:
                link(index(0, i, j), index(1, *cell), -gamma)
            if site == "atop":
                link(metal, index(0, i, j), t_near)
                for cell in b_near_a:
                    link(metal, index(1, *cell), t_side)
            else:
                for cell in [(i + 1, j), (i, j + 1), (i + 1, j + 1)]:
                    link(metal, index(0, *cell), t_near)
                for cell in [(i, j), (i + 1, j), (i, j + 1)]:
                    link(metal, index(1, *cell), t_near)
    return np.linalg.eigvalsh(h)


n, t_side = 12, 0.2
levels = lattice_levels(n, "atop", t, t_side)
gap_lattice = levels[n * n] - levels[n * n - 1]
assert abs(gap_lattice - gap3) < 1e-9
levels_hollow = lattice_levels(n, "hollow", t, 0.0)
zero_states = int(np.sum(abs(levels_hollow) < 1e-9))
assert zero_states == 4          # two valleys times two sublattices

# --- Dirac velocity from the neighbour phase sum ---------------------------
a1, a2 = a * np.array([1, 0]), a * np.array([0.5, np.sqrt(3) / 2])
k_point = np.linalg.solve(np.array([a1, a2]),
                          np.array([2 * np.pi / 3, -2 * np.pi / 3]))


def phase_sum(k):
    return 1 + np.exp(-1j * k @ a1) + np.exp(-1j * k @ a2)


hbar_v = np.sqrt(3) / 2 * a * gamma
for angle in (0.0, 0.7, 2.0):
    step = 1e-4 * np.array([np.cos(angle), np.sin(angle)])
    slope = gamma * abs(phase_sum(k_point + step)) / 1e-4
    assert abs(slope / hbar_v - 1) < 1e-3
k_range = gap3 / (2 * hbar_v)

# --- Whole-zone bands with a dispersing metal band -------------------------
def zone_bands(metal_hop, points=60):
    x = 2 * np.pi * np.arange(points) / points
    k1, k2 = np.meshgrid(x, x, indexing="ij")
    h = np.zeros((points, points, 3, 3), dtype=complex)
    h[..., 0, 1] = -gamma * (1 + np.exp(-1j * k1) + np.exp(-1j * k2))
    h[..., 1, 0] = np.conj(h[..., 0, 1])
    h[..., 0, 2] = h[..., 2, 0] = t
    star = 2 * (np.cos(k1) + np.cos(k2) + np.cos(k1 - k2))
    h[..., 2, 2] = delta + metal_hop * (star + 3)   # equals delta at K
    bands = np.linalg.eigvalsh(h)
    return bands, bands[points // 3, 2 * points // 3]


for hop in (0.0, 0.3):           # metal band stays above the Dirac energy
    bands, at_k = zone_bands(hop)
    assert abs(bands[..., 1].min() - bands[..., 0].max() - gap3) < 1e-9
hop_cross = -0.3                 # metal band crosses the Dirac energy
bands, at_k = zone_bands(hop_cross)
gap_at_k = at_k[1] - at_k[0]
assert abs(gap_at_k - gap3) < 1e-9
middle_min = bands[..., 1].min()
assert middle_min < bands[..., 0].max()

# --- One level coupled to both sublattices ---------------------------------
def smallest_gap(t_a, t_b, d, start):
    def separation(x):
        w = np.linalg.eigvalsh(three_level(x[0] + 1j * x[1], t_a, t_b, d))
        return w[1] - w[0]
    best = minimize(separation, start, method="Nelder-Mead",
                    options=dict(xatol=1e-11, fatol=1e-13, maxiter=4000))
    return best.fun, best.x


unequal, _ = smallest_gap(0.10, 0.06, 1.0, [0.003, 0.002])
assert abs(unequal / (0.10**2 - 0.06**2) - 1) < 0.03
equal_min, q_cross = smallest_gap(t, t, delta, [0.1, 0.05])
assert equal_min < 1e-6
w = np.linalg.eigvalsh(three_level(0, t, t, delta))
equal_at_k = w[1] - w[0]
assert equal_at_k > 0.1

# --- Several levels and a direct potential on A ----------------------------
def a_energy_two_levels(ta, da, tb, db, u):
    h = np.array([[u, ta, tb], [ta, da, 0], [tb, 0, db]])
    energies, vectors = np.linalg.eigh(h)
    return energies[np.argmax(abs(vectors[0]))]


value = a_energy_two_levels(0.10, 2.0, 0.08, -3.0, 0.001)
expected = 0.001 - 0.10**2 / 2.0 + 0.08**2 / 3.0
assert abs(value - expected) < 3e-5
t_second, delta_second = 0.3, -3.0
gap_two = abs(a_energy_two_levels(t, delta, t_second, delta_second, 0.0))
u = 0.05
gap_u_plus = abs(a_like_energy(t, delta, u))
gap_u_minus = abs(a_like_energy(t, delta, -u))

# --- Decay of the metal level into the bulk --------------------------------
def pole(t_now, width):
    roots = np.linalg.eigvals(np.array([[0, t_now],
                                        [t_now, delta - 0.5j * width]]))
    return roots[np.argmin(abs(roots))]


bulk_width = 0.5
width2 = t**2 * bulk_width / (delta**2 + bulk_width**2 / 4)
width_pole = -2 * pole(t, bulk_width).imag
weak = 0.1**2 * bulk_width / (delta**2 + bulk_width**2 / 4)
assert abs(-2 * pole(0.1, bulk_width).imag / weak - 1) < 0.015
# Explicit bath of bulk levels: follow the survival of the A state in time
bath = np.linspace(-20, 20, 1601)
h = np.diag(np.concatenate(([0.0, delta], bath)))
h[0, 1] = h[1, 0] = t
h[1, 2:] = h[2:, 1] = np.sqrt(bulk_width * (bath[1] - bath[0]) / (2 * np.pi))
energies, vectors = np.linalg.eigh(h)
survival = [abs(np.sum(vectors[0]**2 * np.exp(-1j * energies * time)))**2
            for time in (30.0, 80.0)]      # times in hbar/eV
width_time = np.log(survival[0] / survival[1]) / 50.0
assert abs(width_time / width_pole - 1) < 0.03

# --- Non-orthogonal orbitals -----------------------------------------------
overlap = 0.1
gap_overlap = -eigh(np.array([[0, t], [t, delta]]),
                    np.array([[1, overlap], [overlap, 1]]),
                    eigvals_only=True)[0]
dressed = (t + gap_overlap * overlap)**2 / (delta + gap_overlap)
assert abs(gap_overlap - dressed) < 1e-10

# --- Remaining numbers of the example --------------------------------------
vec = np.linalg.eigh(np.array([[0, t], [t, delta]]))[1][:, 0]
exchange = 0.3
gap_near = gap_exact(t, delta - exchange / 2)
gap_far = gap_exact(t, delta + exchange / 2)
thermal = k_boltzmann * 300 / e_charge
delta_res = 0.2

print("INPUTS (illustrative, not fitted to a 3d metal)")
print(f"detuning Delta                        {delta:.2f} eV")
print(f"coupling t                            {t:.2f} eV")
print(f"carbon hopping gamma                  {gamma:.2f} eV")
print(f"lattice constant a                    {a:.3f} nm")
print("GAP")
print(f"t/Delta                               {t/delta:.3f}")
print(f"second-order gap                      {gap2:.4f} eV")
print(f"leading correction -t^4/Delta^3       {-t**4/delta**3:.4f} eV")
print(f"exact three-level gap                 {gap3:.4f} eV")
print(f"second-order error                    {100*(gap2/gap3-1):.1f} %")
print(f"A-like edge: weight on A              {vec[0]**2:.3f}")
print(f"A-like edge: weight on metal          {vec[1]**2:.3f}")
print(f"hbar*v                                {hbar_v:.3f} eV nm")
print(f"k range gap/(2 hbar v)                {k_range:.3f} 1/nm")
print(f"distance Gamma-K                      {4*np.pi/(3*a):.2f} 1/nm")
print("REAL-SPACE LATTICE")
print(f"cells                                 {n} x {n}")
print(f"side coupling to three B atoms        {t_side:.2f} eV")
print(f"atop-site gap                         {gap_lattice:.4f} eV")
print(f"hollow site: states left at zero      {zero_states}")
print("EQUAL COUPLING TO A AND B")
print(f"splitting at old K point              {equal_at_k:.4f} eV")
print(f"smallest gap over momentum            {abs(equal_min):.4f} eV")
print(f"crossing moved to q =                 {np.hypot(*q_cross):.4f} eV")
print("NEAR RESONANCE")
print(f"detuning                              {delta_res:.2f} eV")
print(f"second-order gap (invalid)            "
      f"{gap_second_order(t, delta_res):.3f} eV")
print(f"exact gap                             "
      f"{gap_exact(t, delta_res):.3f} eV")
print("NEGLECTED EFFECTS")
print(f"bulk width Gamma of metal level       {bulk_width:.2f} eV")
print(f"A-state width, second order           {width2:.4f} eV")
print(f"A-state width, complex pole           {width_pole:.4f} eV")
print(f"A-state width, time decay with bath   {width_time:.4f} eV")
print(f"metal hopping, crossing band          {hop_cross:.2f} eV")
print(f"  splitting at K                      {gap_at_k:.4f} eV")
print(f"  middle band minimum in zone         {middle_min:.3f} eV")
print(f"exchange splitting                    {exchange:.2f} eV")
print(f"  gap, spin with nearer level         {gap_near:.4f} eV")
print(f"  gap, spin with farther level        {gap_far:.4f} eV")
print(f"orbital overlap                       {overlap:.2f}")
print(f"  gap with overlap                    {gap_overlap:.4f} eV")
print(f"second level: coupling                {t_second:.2f} eV")
print(f"second level: detuning                {delta_second:.2f} eV")
print(f"  gap with both levels                {gap_two:.4f} eV")
print(f"direct potential on A, u = +/-        {u:.2f} eV")
print(f"  gap for +u                          {gap_u_plus:.4f} eV")
print(f"  gap for -u                          {gap_u_minus:.4f} eV")
print(f"thermal energy at 300 K               {thermal:.4f} eV")
print("verified")
```

Printed output:

```
INPUTS (illustrative, not fitted to a 3d metal)
detuning Delta                        2.00 eV
coupling t                            0.60 eV
carbon hopping gamma                  2.70 eV
lattice constant a                    0.246 nm
GAP
t/Delta                               0.300
second-order gap                      0.1800 eV
leading correction -t^4/Delta^3       -0.0162 eV
exact three-level gap                 0.1662 eV
second-order error                    8.3 %
A-like edge: weight on A              0.929
A-like edge: weight on metal          0.071
hbar*v                                0.575 eV nm
k range gap/(2 hbar v)                0.144 1/nm
distance Gamma-K                      17.03 1/nm
REAL-SPACE LATTICE
cells                                 12 x 12
side coupling to three B atoms        0.20 eV
atop-site gap                         0.1662 eV
hollow site: states left at zero      4
EQUAL COUPLING TO A AND B
splitting at old K point              0.3115 eV
smallest gap over momentum            0.0000 eV
crossing moved to q =                 0.1662 eV
NEAR RESONANCE
detuning                              0.20 eV
second-order gap (invalid)            1.800 eV
exact gap                             0.508 eV
NEGLECTED EFFECTS
bulk width Gamma of metal level       0.50 eV
A-state width, second order           0.0443 eV
A-state width, complex pole           0.0353 eV
A-state width, time decay with bath   0.0354 eV
metal hopping, crossing band          -0.30 eV
  splitting at K                      0.1662 eV
  middle band minimum in zone         -0.696 eV
exchange splitting                    0.30 eV
  gap, spin with nearer level         0.1776 eV
  gap, spin with farther level        0.1561 eV
orbital overlap                       0.10
  gap with overlap                    0.1753 eV
second level: coupling                0.30 eV
second level: detuning                -3.00 eV
  gap with both levels                0.1370 eV
direct potential on A, u = +/-        0.05 eV
  gap for +u                          0.1198 eV
  gap for -u                          0.2127 eV
thermal energy at 300 K               0.0259 eV
verified
```
